Lucky drift with a constant mean free path, part 2

An electron starts at rest in a uniform field F and ionizes on reaching the sharp threshold energy E_I. Here e is the positive elementary charge, z is measured along the force on the electron, and the band is parabolic with mass m, so that at speed v the kinetic energy is E = mv²/2. Collisions randomize the direction of motion, with a constant mean free path λ and τ_m = λ/v. Each emits or absorbs one phonon of energy ħω and thermal occupation n; the mean loss is δ = ħω/(2n + 1).

In the lucky-drift picture the electron first flies freely. Its first collision comes between E and E + dE with probability

exp[−E/(eFλ)] dE/(eFλ).

It then drifts. The closure takes v_d = eFτ_m/m and lets energy relaxation end the attempt at random, with probability dt/τ_E in a time dt, where τ_E = (2n + 1)Eτ_m/(ħω). Until then the electron gains energy as if no phonon loss had occurred. The mean distance drifted before relaxation is λ_E = v_d τ_E, or

λ_E = [(2n + 1)eFλ²/(ħω)] × E/(mv²),

λ_E = (2n + 1)eFλ²/(2ħω).

The probability of reaching the threshold from rest is

P = (e^(−rx) − r e^(−x))/(1 − r),

x = E_I/(eFλ), r = λ/λ_E = 2ħω/[(2n + 1)eFλ].

This is the probability that the sum of two exponentially distributed lengths, with means λ and λ_E, exceeds E_I/(eF).

The example has λ = 0.5 nm, E_I = 7 eV and ħω = 0.10 eV at 300 K, so 2n + 1 = 1.043 and δ = 0.096 eV. At 10 MV/cm, which equals 1 V/nm, eFλ = 0.50 eV, λ_E = 1.30 nm, r = 0.384, rx = 5.37 and P = 7.5 × 10⁻³.

## Part 2. Ionization rate, limits of the closure and a wide-gap case

The electron starts at rest in a field F, has a constant mean free path λ and ionizes at the energy E_I. Its collisions exchange phonons of energy ħω and occupation n, with a mean loss δ = ħω/(2n + 1). The time between collisions is τ_m = λ/v. Part 1 used the drift velocity v_d = eFτ_m/m and treated energy relaxation as a random event of rate 1/τ_E, with τ_E = Eτ_m/δ. This closure gave

λ_E = eFλ²/(2δ),

P = (e^(−rx) − r e^(−x))/(1 − r),

where x = E_I/(eFλ) and r = λ/λ_E. The exponent rx = 2δE_I/(eFλ)² falls as 1/F². At 10 MV/cm the example, with λ = 0.5 nm, E_I = 7 eV, ħω = 0.10 eV and a temperature of 300 K, has eFλ = 0.50 eV, x = 14, rx = 5.37 and P = 7.5 × 10⁻³.

A device calculation needs the number of ionizations per unit length, α, rather than the probability per attempt. Assume that an electron restarts from rest after each relaxation and after each ionization. The path is then a chain of independent attempts. If L is the mean length of an attempt, the mean number of ionizations per length is

α = P/L.

An attempt is still in progress at distance z with the probability P(z) that the sum of its ballistic and drift lengths exceeds z. The mean of a positive length equals the integral of this probability, and the attempt is cut off at the threshold distance E_I/(eF). With z = λy,

L = λ ∫ [(e^(−ry) − r e^(−y))/(1 − r)] dy, with y from 0 to x,

L = λ[(1 − e^(−rx))/r − r(1 − e^(−x))]/(1 − r).

When both exponentials are small, the bracket is (1 − r²)/r, and L approaches λ(1 + r)/r = λ + λ_E, as it should for attempts that mostly fail. At 10 MV/cm this is 1.80 nm. The full expression gives 1.79 nm and α = 4.2 × 10⁴ cm⁻¹. At 8 MV/cm α is 2.8 × 10³ cm⁻¹, and at 12 MV/cm it is 1.8 × 10⁵ cm⁻¹.

These values rest on the closure, whose meaning can be examined by counting collisions. With the closure's drift velocity, the mean energy gained between collisions is

eFv_dτ_m = (eFτ_m)²/m = (eFλ)²/(mv²) = (eFλ)²/(2E).

The number of collisions per unit energy gained is the inverse of this, 2E/(eFλ)². A climb from near zero energy to threshold, without losses and always at this mean rate, would therefore take

N = ∫ 2E dE/(eFλ)² = E_I²/(eFλ)² = x²

collisions, or 196 in the example. This is an estimate within the closure: the angular average derived below and the spread of individual gains both change the count. At a mean loss of 0.096 eV each, these collisions would cost 18.8 eV, more than the threshold energy itself. An average electron does not climb to 7 eV in this way. The closure does not subtract these losses from the energy; it assigns each collision the probability δ/E of ending the attempt. The sum of these probabilities is

∫ [2E/(eFλ)²](δ/E) dE = 2δE_I/(eFλ)² = rx,

which recovers the exponent. The small number 5.37 is compatible with 196 collisions because a collision at high energy carries a small risk. Whether this rule represents the rare electrons that do succeed must be judged from a description with explicit losses.

The drift velocity is the first point to refine. Consider a flight that begins with speed v at an angle whose cosine to the force is μ, and let a = eF/m be the acceleration. To first order in a, the speed after time t is v + aμt. Since λ is fixed, the collision rate is speed divided by λ, and the probability that the flight has not ended by time t is

exp[−∫(v + aμt′)dt′/λ] ≈ e^(−t/τ_m)[1 − aμt²/(2λ)].

The velocity along the force is vμ + at. The mean displacement during the flight is the time integral of this velocity multiplied by the survival probability. For isotropic starts the averages of μ and μ² are 0 and 1/3, so to first order in a

⟨Δz⟩ = ∫ e^(−t/τ_m)[at − avt²/(6λ)] dt, with t from 0 to ∞.

The integral of t e^(−t/τ_m) is τ_m², and that of t²e^(−t/τ_m) is 2τ_m³. With v/λ = 1/τ_m,

⟨Δz⟩ = aτ_m² − aτ_m²/3 = (2/3)aτ_m².

Dividing by the mean flight time τ_m gives

v_d = (2/3)eFτ_m/m.

The reduction has a direct cause. An electron moving along the force speeds up and, having a fixed free path, collides sooner; one moving against it slows down and flies for longer. Both λ_E and v_d are multiplied by 2/3, so the exponent is multiplied by 3/2:

3ħωE_I/[(2n + 1)(eFλ)²].

The power of the field is unchanged. The coefficient 2 belongs to the simple momentum balance, and the angular average replaces it by 3. In the example the exponent rises from 5.37 to 8.06, which reduces the exponential factor about 15 times.

The random relaxation events can also be replaced, at energies much larger than eFλ, by explicit gains and losses. A flight is then nearly straight. Its length is λs, where s is a random number with distribution e^(−s), and the field does the work eFλsμ. The next collision removes ħω with probability (n + 1)/(2n + 1) or adds it with probability n/(2n + 1). Call the total energy change of one such step Δ. The mean work is zero at this order, since μ averages to zero, so the mean step is −δ: the electron tends downward and must climb by fluctuation. The curvature of the flight adds the mean gain eF⟨Δz⟩ = (eFλ)²/(3E), which is small beside δ only for E well above (eFλ)²/(3δ), or 0.87 eV in the example.

To find the probability of a large climb, choose a positive number κ for which

⟨exp(κΔ)⟩ = 1.

The average of exp(κE) is then unchanged by each step. Start at energy E₀ and stop when the energy either exceeds E_I or falls below some low value. If p is the probability of stopping at the top, the conserved average obeys

exp(κE₀) ≥ p exp(κE_I), so p ≤ exp[−κ(E_I − E₀)],

because the electrons that stop at the bottom contribute a positive amount. For a distant threshold, the overshoot at the top and the contribution from the bottom change the prefactor but not the decay constant κ. The inequality holds for the straight-flight walk only. With curved flights the gain (eFλ)²/(3E) multiplies p by a factor that grows roughly as a power of E_I/E₀ and can lift p above this bound, again without changing κ.

Write κ = c/(eFλ) and w = ħω/(eFλ). For c < 1, the average over the flight is

⟨e^(csμ)⟩ = (1/2)∫ dμ ∫ ds e^(−s+csμ) = (1/2)∫ dμ/(1 − cμ),

with s from 0 to ∞ and μ from −1 to 1. The last integral gives

(1/2c) ln[(1 + c)/(1 − c)] = artanh(c)/c.

The phonon average multiplies this, and the condition on κ becomes

[artanh(c)/c] × [(n + 1)e^(−cw) + n e^(cw)]/(2n + 1) = 1.

In a strong field w is small and so is c. The first factor is then 1 + c²/3, the second is 1 − cw/(2n + 1), and the remaining terms are of higher order. Their product equals one when

c = 3w/(2n + 1).

The exponent κE_I = cE_I/(eFλ) is therefore 3ħωE_I/[(2n + 1)(eFλ)²], the same as the closure with the angular drift velocity. Two different treatments of the energy loss thus agree on both the inverse-square law and the coefficient 3, in the limit ħω ≪ eFλ.

In a weak field the root behaves differently. Take n = 0. When w is large, e^(−cw) is small, and artanh(c) must be large to compensate, which forces c toward 1. At w = 2 numerical solution gives c = 1.0000 to four decimals. The exponent is then E_I/(eFλ), that of ballistic flight, and varies as 1/F. At finite temperature phonon absorption changes this limit. The phonon factor alone equals one when e^(κħω) = (n + 1)/n = e^(ħω/kT), where k is the Boltzmann constant and T the temperature; at vanishing field κ tends to the thermal value 1/(kT).

Between the strong-field and ballistic limits the power of the field changes gradually. For n = 0, the logarithm of the condition, carried one order further, is

c²/3 + (13/90)c⁴ = cw, or c = 3w − (13/30)c³.

The correction lowers c below its strong-field value. In the example w = 0.2, and the numerical root of the full condition, including n, gives an exponent of 7.1. This lies between the 5.4 of the closure and the 8.1 of the angular average. Its local power of the field is about −1.8, so the inverse-square law is not fully reached at 10 MV/cm. These exponents apply the high-energy decay constant to the whole range up to E_I. They do not fix the prefactor, so they do not replace P by a new absolute probability.

A simulation with curved flights tests the decay constant without assuming straight paths. Electrons had a constant free path, random directions after each collision and, at n = 0, a loss of 0.1eFλ whenever their energy allowed it. Each of 4000 electrons, started at 4eFλ, made 700 collisions, of which the first 300 were discarded. In a steady state the number of electrons per unit energy contains a density of states proportional to E^(1/2), and the collision rate is proportional to v, hence also to E^(1/2). The energies recorded at collisions should therefore have a tail close to E exp[−cE/(eFλ)]. The mean excess of the energies above 8eFλ gave c = 0.30. The condition for c gives 0.289 and the closure 0.20. The simulation excludes the coefficient 2 as the slope of this tail, but it lies about 4% above the root and does not separate that root from the limiting value 0.30. The excess should not be read as a property of the model. Starting from 4eFλ, 300 collisions do not fully populate the tail, which biases c upward, and the sample adds noise; in the fully steady state the same estimate is about 0.292.

At low energies neither drift nor straight flights can be trusted. The drift velocity eFλ/(mv) must be smaller than the speed v, which requires mv² > eFλ, or

E > eFλ/2.

From the ballistic distribution, a fraction 1 − e^(−1/2) = 0.39 of first collisions occur below this energy. The closure nevertheless applies its constant λ_E there. In the example this range is 0.25 eV out of 7 eV and supplies 0.19 of the closure's exponent of 5.37; the error made there was not tested.

The example has parameters in the rough regime of AlN, whose gap is about 6 eV and whose polar optical phonons have energies near 0.1 eV. The threshold is a round value somewhat above the gap, not a calculated one. For parabolic bands with an electron mass m_e of 0.40 and a hole mass m_h of 0.30 free-electron masses, conservation of energy and momentum would place it at (2m_e + m_h)/(m_e + m_h) = 1.57 times the gap, or 9.4 eV. This value belongs to a light hole. AlN also has hole masses of several free-electron masses, depending on band and direction, and m_h = 3.5 in the same formula gives 1.10 times the gap, or 6.6 eV. The free path was chosen so that ionization becomes important near 10 MV/cm, and is not a measured property; at 0.5 nm it is very short, comparable with the dimensions of a unit cell. In a uniform field of 10 MV/cm over 1 µm, the model gives αd = 4.2 ionizing events along the path of one electron, where d is the thickness. At 8 MV/cm it gives 0.28. For this thickness and these parameters, strong multiplication therefore sets in between the two fields. Real devices break the assumption of a uniform field: a 20% reduction from 10 to 8 MV/cm lowers α by a factor of 15, so field crowding at an edge can govern breakdown. Polar scattering in AlN also favours small angles, which an isotropic λ does not describe, and no size is assigned to that error here.

Temperature acts through the phonon occupation. At 500 K n rises to 0.109. If these phonons dominate the scattering, its rate is proportional to 2n + 1, and λ falls to 0.5 nm × 1.043/1.218 = 0.43 nm. The product (2n + 1)λ² in the denominator of the exponent then varies as 1/(2n + 1), and rx rises to 6.3. At a fixed field of 10 MV/cm, α falls from 4.2 × 10⁴ to 2.0 × 10⁴ cm⁻¹. Under these conditions a hotter device needs a higher field for the same multiplication. The threshold matters to a similar degree: raising it by 1 eV at 300 K reduces P to 3.5 × 10⁻³.

The parabolic band is a poor description at 7 eV. A simple correction relates momentum p to energy by p²/(2m) = E(1 + bE), with b the inverse of the gap. Then

pv = 2E(1 + bE)/(1 + 2bE),

and, if the drift velocity is taken as eFτ_mv/p, the product mv² in λ_E is replaced by pv. The energy no longer cancels. The exponent acquires the integral

∫ (1 + bE)/(1 + 2bE) dE = E_I/2 + ln(1 + 2bE_I)/(4b)

in place of E_I, and falls from 5.4 to 4.1. In the high-energy walk, by contrast, the work eFλsμ does not contain the band shape. At fixed λ the decay constant κ of that walk is therefore independent of the band shape, although the prefactor may still depend on it.

A more basic limit is the classical flight itself. For a parabolic band with m equal to 0.40 free-electron masses, the collision broadening ħ/τ_m = ħv/λ at threshold is 3.3 eV, nearly half the threshold energy. The product of wave number and free path is 4.3, so a flight contains less than one wavelength. A lower group velocity in the real band would reduce the broadening at the same λ, but with these numbers the semiclassical model is marginal.

Interband tunnelling can be compared through its exponent. Within the gap E_g, take the decay constant q of the wave from ħ²q² = 2m_t u(E_g − u)/E_g, where u is the energy above the valence edge and m_t a tunnelling mass. With dz = du/(eF), the exponent is

2∫ q dz = π(2m_t)^(1/2)E_g^(3/2)/(4ħeF),

because the integral of [u(E_g − u)]^(1/2) over the gap is πE_g²/8. Setting m_t equal to the reduced mass, 0.17 free-electron masses for a hole mass of 0.30, gives 24.5 at 10 MV/cm. This is a low estimate: in a symmetric two-band model m_t is the mass at the band edges, which is twice the reduced mass, and the exponent is larger by a factor √2, or 34.6. Both values are far above the ionization exponent, although a comparison of currents would also need the prefactors. The free path, the threshold, the coefficient of the exponent, small-angle scattering and the validity of classical flight all remain uncertain, and the estimates given here do not rank them.
